# Why attractive and repulsive screened impurities scatter electrons differently: a program that tests the result

```python
"""Opposite-sign Yukawa impurities: equal in first Born, unequal in truth.

Potential: V = s*C*exp(-r/lam)/r, s=+1 repulsive, s=-1 attractive.
a = hbar^2/(m*C), g = lam/a, G = s*g, p = k*lam, x = r/lam.
Lengths in the scattering routines are in units of lam.
Tests: phase shifts, transport cross-sections, the leading sign difference,
its reversal at strong coupling, and the Coulomb exception.
Example: ionized donors and acceptors in GaAs at 77 K (rough parameters).
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre, loggamma

LMAX = 70
X_START, STEP, NSTEPS, GAP = 0.2, 0.004, 4950, 25
X2 = X_START + NSTEPS * STEP
X1 = X2 - GAP * STEP
COS, WCOS = np.polynomial.legendre.leggauss(300)


def outer_values(l, G, p):
    """Regular radial solution at X1 and X2: power series, then Numerov."""
    shape = np.broadcast(l, G, p).shape
    coef = [np.ones(shape)]
    for n in range(1, 46):
        source = 2 * G * sum((-1)**j / math.factorial(j) * coef[n - 1 - j]
                             for j in range(n))
        if n > 1:
            source = source - p**2 * coef[n - 2]
        coef.append(source / (n * (n + 2 * l + 1)))

    def series(x):
        return (x / X_START)**(l + 1) * sum(c * x**i for i, c in enumerate(coef))

    centrifugal = l * (l + 1.0)
    h2 = STEP**2

    def factor(x):
        return centrifugal / x**2 + (2 * G * math.exp(-x) / x - p**2)

    xb = X_START + STEP
    w_old = (1 - h2 * factor(X_START) / 12) * series(X_START)
    w = (1 - h2 * factor(xb) / 12) * series(xb)
    for i in range(1, NSTEPS + 1):
        hf = h2 * factor(X_START + i * STEP)
        u = w / (1 - hf / 12)
        if i == NSTEPS - GAP:
            u_first = u
        w, w_old = 2 * w - w_old + hf * u, w
    return u_first, u


def phase_shifts(G, p):
    """Phase shifts modulo pi; rows are l = 0..LMAX."""
    G, p = np.atleast_1d(G).astype(float), np.atleast_1d(p).astype(float)
    l = np.arange(LMAX + 1)[:, None]
    u1, u2 = outer_values(l, G, p)
    ratio = u1 / u2
    j1, j2 = X1 * spherical_jn(l, p * X1), X2 * spherical_jn(l, p * X2)
    n1, n2 = X1 * spherical_yn(l, p * X1), X2 * spherical_yn(l, p * X2)
    return np.arctan((ratio * j2 - j1) / (ratio * n2 - n1))


def transport_from_phases(delta, p):
    l = np.arange(LMAX)[:, None]
    return 4 * np.pi / p**2 * np.sum((l + 1) * np.sin(delta[:-1] - delta[1:])**2,
                                   axis=0)


def transport(G, p):
    return transport_from_phases(phase_shifts(G, p), np.asarray(p, float))


def born_transport(g, p):
    b = 4 * p**2
    return 2 * np.pi * g**2 / p**4 * (np.log1p(b) - b / (1 + b))


def born_phase(l, G, p):
    z = 1 + 1 / (2 * p**2)
    return -G / p * 0.5 * np.sum(WCOS * eval_legendre(l, COS) / (z - COS))


def second_born_real(g, p, cosine):
    q = p * np.sqrt(2 * (1 - cosine))
    A = np.sqrt(1 + 4 * p**2 + p**2 * q**2)
    return 4 * g**2 * np.arctan(q / (2 * A)) / (q * A)


def absolute_phase(l, G, p):
    """Variable-phase equation: continuous phase, no modulo-pi choice."""
    def slope(x, d):
        z = p * x
        jj, nn = z * spherical_jn(l, z), z * spherical_yn(l, z)
        return -2 * G * np.exp(-x) / (x * p) * (jj * np.cos(d) - nn * np.sin(d))**2
    start = [1e-4, 0.01, 0.02, 0.05][l]
    sol = solve_ivp(slope, (start, 20), [0.0], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


def lowest_level(g):
    """Lowest s eigenvalue of -u'' - 2g exp(-x)/x u in a large box."""
    h = 0.01
    x = h * np.arange(1, 6000)
    return eigh_tridiagonal(2 / h**2 - 2 * g * np.exp(-x) / x,
                            -np.ones(len(x) - 1) / h**2,
                            select="i", select_range=(0, 0), eigvals_only=True)[0]


def first_root(grid, values):
    i = np.where(values[:-1] * values[1:] < 0)[0][0]
    return grid[i] - values[i] * (grid[i+1] - grid[i]) / (values[i+1] - values[i])


# Weak coupling: both Born orders against the radial equation.
gs, ps = 0.02, 1.0
weak = phase_shifts([gs, -gs], [ps, ps])
sig_weak = transport_from_phases(weak, np.array([ps, ps]))
f2 = second_born_real(gs, ps, COS)
for l in range(4):
    odd = (weak[l, 0] - weak[l, 1]) / 2
    even = (weak[l, 0] + weak[l, 1]) / 2
    projected = ps / 2 * np.sum(WCOS * f2 * eval_legendre(l, COS))
    assert abs(odd / born_phase(l, gs, ps) - 1) < 0.01
    assert projected > 0 and abs(even / projected - 1) < 0.02
f1_size = 2 * gs / (1 + 2 * ps**2 * (1 - COS))
difference = 8 * np.pi * np.sum(WCOS * (1 - COS) * f1_size * f2)
assert abs((sig_weak[1] - sig_weak[0]) / difference - 1) < 0.01
assert abs(sig_weak.mean() / born_transport(gs, ps) - 1) < 0.01
for c in (-0.8, 0.1, 0.9):
    q2 = 2 * ps**2 * (1 - c)
    def parameter_integrand(alpha):
        M = np.sqrt(1 + alpha * (1 - alpha) * q2)
        return 2 * gs**2 / (M * (1 + 4 * ps**2 * M**2))
    assert abs(quad(parameter_integrand, 0, 1)[0]
               / second_born_real(gs, ps, c) - 1) < 1e-8

# Partial-wave transport sum against direct angular quadrature.
strong = phase_shifts([-1.5], [2.0])
amp = sum((2*l + 1) * np.exp(1j*strong[l, 0]) * np.sin(strong[l, 0])
          * eval_legendre(l, COS) for l in range(LMAX + 1)) / 2.0
angular = 2 * np.pi * np.sum(WCOS * (1 - COS) * abs(amp)**2)
assert abs(angular / transport_from_phases(strong, np.array([2.0]))[0] - 1) < 1e-6

# Zero energy: series, bound-state threshold, and reversal.
u1, u2 = outer_values(0, np.array([gs, -gs]), 0.0)
length = (X1 * u2 - X2 * u1) / (u2 - u1)
assert abs(length.mean() / (-2 * gs**2) - 1) < 0.01
assert abs((length[0] - length[1]) / (4 * gs) - 1) < 0.01
grid = np.linspace(0.5, 3.22, 1361)
u1, u2 = outer_values(0, -grid, 0.0)
g_bound = first_root(grid, u2 - u1)
g_zero = first_root(grid, X1 * u2 - X2 * u1)
assert lowest_level(g_bound - 0.1) > 0 > lowest_level(g_bound + 0.15)
reversed_pair = transport([-g_zero, g_zero], [0.05, 0.05])
reverse_ratio = reversed_pair[0] / reversed_pair[1]
assert reverse_ratio < 0.1

# Coulomb exception and approach to it at fixed k*a = 1.
for eta_c in (-1.0, 1.0):
    for l in range(4):
        d = loggamma(l+1+1j*eta_c).imag - loggamma(l+2+1j*eta_c).imag
        assert abs(np.sin(d)**2 - eta_c**2/((l+1)**2 + eta_c**2)) < 1e-12
screen = transport([-4, 4, -16, 16], [4, 4, 16, 16])
ratio4, ratio16 = screen[0] / screen[1], screen[2] / screen[3]
assert abs(ratio16 - 1) < abs(ratio4 - 1)
large_p, angle_cos = 200.0, np.cos(1.0)
f1_large = 2 / (1 + 2 * large_p**2 * (1 - angle_cos))
assert abs(second_born_real(1, large_p, angle_cos) / f1_large
           * large_p**2 - 1) < 0.02

# GaAs example; material parameters are rough typical values.
mass_ratio, eps_r, T = 0.067, 12.9, 77.0
gap_eV, phonon_eV = 1.5, 0.036
m, eps = mass_ratio * sc.m_e, eps_r * sc.epsilon_0
kT = sc.k * T
n, ND, NA = 5e21, 7.5e21, 2.5e21
N_total = ND + NA
assert abs(ND - NA - n) < 1e-9 * n
C = sc.e**2 / (4 * np.pi * eps)
a = sc.hbar**2 / (m * C)
lam = np.sqrt(eps * kT / (sc.e**2 * n))
g = lam / a
Nc = 2 * (m * kT / (2 * np.pi * sc.hbar**2))**1.5


def wave_number(E):
    return np.sqrt(2 * m * E) / sc.hbar


def mobilities(length, eta=None, ymax=4.5):
    """Mobilities in cm2/Vs: attractive, repulsive, mixed, first Born."""
    def occupation(x):
        return np.exp(-x) if eta is None else 0.25 / np.cosh((x - eta)/2)**2
    y, w = np.polynomial.legendre.leggauss(40)
    y, w = (y + 1) * ymax / 2, w * ymax / 2
    x = y**2
    k = wave_number(x * kT)
    p, coupling = k * length, length / a
    both = transport(np.r_[-coupling*np.ones(40), coupling*np.ones(40)],
                     np.r_[p, p]) * length**2
    att, rep = both[:40], both[40:]
    born = born_transport(coupling, p) * length**2
    norm = quad(lambda z: z**1.5 * occupation(z), 0, 60)[0]
    weight = w * 2 * y * x**1.5 * occupation(x)
    if ymax == 4.5:
        assert abs(weight.sum() / norm - 1) < 1e-5
    v = sc.hbar * k / m
    rates = [N_total*v*att, N_total*v*rep, v*(ND*att + NA*rep), N_total*v*born]
    return np.array([sc.e/m*np.sum(weight/r)/norm*1e4 for r in rates])


mu = mobilities(lam)
assert mu[1] / mu[0] > 1.05

energies = np.array([0.5, 2, 5, 10, 20, 40])
pe = wave_number(energies * 1e-3 * sc.e) * lam
pair = transport(np.r_[-g*np.ones(6), g*np.ones(6)], np.r_[pe, pe])
sig_att, sig_rep = pair[:6]*lam**2*1e18, pair[6:]*lam**2*1e18
sig_born = born_transport(g, pe)*lam**2*1e18
p20 = pe[4]
check = phase_shifts([-g, g], [p20, p20])
phases = np.array([[absolute_phase(l, s*g, p20) for s in (-1, 1)]
                   for l in range(4)])
assert np.max(abs(np.sin(phases - check[:4]))) < 1e-4

# Size neglected effects for these same conditions.
def density_ratio(eta):
    return 2/np.sqrt(np.pi)*quad(lambda x: np.sqrt(x)/(1+np.exp(x-eta)), 0, 60)[0]
eta = brentq(lambda z: density_ratio(z) - n/Nc, -10, 3)
compress = 2/np.sqrt(np.pi)*quad(
    lambda x: np.sqrt(x)/(4*np.cosh((x-eta)/2)**2), 0, 60)[0]
lam_f = np.sqrt(eps*kT/(sc.e**2*Nc*compress))
mu_f = mobilities(lam_f, eta)
mu_short, mu_long = mobilities(0.8*lam), mobilities(1.25*lam)
mu_cut = mobilities(lam, ymax=np.sqrt(phonon_eV*sc.e/kT))
binding = -lowest_level(g)*sc.hbar**2/(2*m*lam**2)
neutral = 2*n/Nc*np.exp(binding/kT)
k3 = wave_number(3*kT)
s3 = transport([-g, g], [k3*lam, k3*lam])*lam**2
ion_sum = ND*s3[0] + NA*s3[1]
qa2 = 2*(k3*a)**2*(1-COS)
f_neutral = 2*a*(qa2+8)/(qa2+4)**2
sigma_neutral = 2*np.pi*np.sum(WCOS*(1-COS)*f_neutral**2)
r_nonlinear = brentq(lambda r: C*np.exp(-r/lam)/r-kT, 1e-12, 10*lam)
alpha_band = (1-mass_ratio)**2/gap_eV

print(f"Weak test: g={gs:.2f}, p={ps:.1f} (dimensionless)")
print(f"  att-rep / Born: exact {(sig_weak[1]-sig_weak[0])/born_transport(gs,ps):.5f},"
      f" formula {difference/born_transport(gs,ps):.5f}")
print(f"First bound-state threshold g: {g_bound:.4f}")
print(f"Next attractive scattering-length zero g: {g_zero:.4f}")
print(f"  att/rep transport there at p=0.05: {reverse_ratio:.3e}")
print(f"At ka=1: att/rep {ratio4:.3f} for g=4; {ratio16:.3f} for g=16")
print(f"GaAs inputs: m/m0={mass_ratio:.3f}, eps_r={eps_r:.1f}, T={T:.0f} K")
print(f"Densities n, ND+, NA-: {n/1e6:.2e}, {ND/1e6:.2e}, {NA/1e6:.2e} cm^-3")
print(f"kT={kT/sc.e*1e3:.3f} meV; a={a*1e9:.3f} nm; lambda={lam*1e9:.3f} nm")
print(f"g={g:.4f}; p at kT={wave_number(kT)*lam:.4f}")
print(f"At 20 meV: k={p20/lam*1e-9:.4f} nm^-1; p={p20:.4f}")
print("Phases at 20 meV, degrees: l, attractive, repulsive, Born size")
for l in range(4):
    d = np.degrees(phases[l])
    print(f"  {l}: {d[0]:9.3f} {d[1]:9.3f} {np.degrees(born_phase(l,-g,p20)):9.3f}")
print("Transport cross-sections, nm^2: E/meV, att, rep, Born, att/rep")
for E, sa, sr, sb in zip(energies, sig_att, sig_rep, sig_born):
    print(f"  {E:4.1f} {sa:10.2f} {sr:10.2f} {sb:10.2f} {sa/sr:8.3f}")
print("Impurity-limited mobilities, cm^2/Vs, total ions fixed:")
for name, value in zip(("attractive", "repulsive", "mixed", "first Born"), mu):
    print(f"  {name}: {value:.0f}")
print(f"Mobility repulsive/attractive: {mu[1]/mu[0]:.4f}")
print(f"Born/mixed mobility: {mu[3]/mu[2]:.4f}")
print(f"Fermi statistics: n/Nc={n/Nc:.4f}; lambda={lam_f*1e9:.3f} nm")
print(f"  mixed mobility={mu_f[2]:.0f} cm^2/Vs; rep/att={mu_f[1]/mu_f[0]:.4f}")
print(f"rep/att for 0.80 lambda: {mu_short[1]/mu_short[0]:.4f};"
      f" 1.25 lambda: {mu_long[1]/mu_long[0]:.4f}")
print(f"Ion spacing N^(-1/3): {N_total**(-1/3)*1e9:.2f} nm")
print(f"Mean free path at 3kT: {1/ion_sum*1e9:.1f} nm")
print(f"Radius |V|=kT: {r_nonlinear*1e9:.2f} nm;"
      f" mean electrons inside: {n*4*np.pi*r_nonlinear**3/3:.4f}")
print(f"Nonparabolic mass change at 3kT, 2*alpha*E: {200*alpha_band*3*kT/sc.e:.2f} %")
print(f"Screened donor binding: {binding/sc.e*1e3:.3f} meV")
print(f"Neutral/ionized donor estimate: {neutral:.3f}")
print(f"Neutral/ion scattering rate at 3kT: {ND*neutral*sigma_neutral/ion_sum:.3f}")
print(f"Optical phonon: {phonon_eV*1e3:.0f} meV;"
      f" occupation={1/np.expm1(phonon_eV*sc.e/kT):.5f}")
print(f"Current above phonon energy, mixed: {100*(1-mu_cut[2]/mu[2]):.1f} %")
print(f"rep/att mobility with that current removed: {mu_cut[1]/mu_cut[0]:.4f}")
print("OK")
```

It prints:

```
Weak test: g=0.02, p=1.0 (dimensionless)
  att-rep / Born: exact 0.03209, formula 0.03210
First bound-state threshold g: 0.8399
Next attractive scattering-length zero g: 2.2329
  att/rep transport there at p=0.05: 2.627e-04
At ka=1: att/rep 1.638 for g=4; 1.183 for g=16
GaAs inputs: m/m0=0.067, eps_r=12.9, T=77 K
Densities n, ND+, NA-: 5.00e+15, 7.50e+15, 2.50e+15 cm^-3
kT=6.635 meV; a=10.189 nm; lambda=30.758 nm
g=3.0189; p at kT=3.3225
At 20 meV: k=0.1875 nm^-1; p=5.7684
Phases at 20 meV, degrees: l, attractive, repulsive, Born size
  0:    75.506   -67.033    73.444
  1:    46.703   -42.090    44.561
  2:    32.482   -29.768    31.125
  3:    23.800   -22.126    22.946
Transport cross-sections, nm^2: E/meV, att, rep, Born, att/rep
   0.5   29822.25    8404.04   54493.51    3.549
   2.0    7099.94    2734.94    8469.03    2.596
   5.0    1912.02    1019.03    2007.00    1.876
  10.0     628.51     416.70     631.73    1.508
  20.0     193.09     150.99     191.12    1.279
  40.0      56.85      49.55      56.17    1.147
Impurity-limited mobilities, cm^2/Vs, total ions fixed:
  attractive: 35638
  repulsive: 46171
  mixed: 37700
  first Born: 35852
Mobility repulsive/attractive: 1.2955
Born/mixed mobility: 0.9510
Fermi statistics: n/Nc=0.0884; lambda=31.234 nm
  mixed mobility=38078 cm^2/Vs; rep/att=1.2880
rep/att for 0.80 lambda: 1.3652; 1.25 lambda: 1.2391
Ion spacing N^(-1/3): 46.42 nm
Mean free path at 3kT: 543.4 nm
Radius |V|=kT: 11.55 nm; mean electrons inside: 0.0323
Nonparabolic mass change at 3kT, 2*alpha*E: 2.31 %
Screened donor binding: 2.607 meV
Neutral/ionized donor estimate: 0.262
Neutral/ion scattering rate at 3kT: 0.080
Optical phonon: 36 meV; occupation=0.00442
Current above phonon energy, mixed: 17.2 %
rep/att mobility with that current removed: 1.3304
OK
```
